# Open-Circuit Dember Voltage from the Conductivity Ratio in Quasi-Neutral Semiconductors, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. From the carrier currents to the conductivity ratio

A calculation of an illuminated semiconductor can stop at the carrier densities and obtain the internal voltage from local conductivities, or it can go on to solve Poisson's equation. The result derived here, together with its conditions, shows when the first, cheaper course is enough. It gives the internal voltage, which generally differs from the voltage between two metal contacts; what a voltmeter reads is treated separately in Part 2.

### Statement and conventions

Let \(q>0\) be the elementary charge, \(k\) Boltzmann's constant and \(T\) the temperature, and write \(V_T=kT/q\). The electron and hole densities are \(n\) and \(p\), their mobilities are \(\mu_n\) and \(\mu_p\), both positive, and

\[
\sigma=q(\mu_n n+\mu_p p),\qquad
b=\frac{\mu_n-\mu_p}{\mu_n+\mu_p}.
\]

The electrostatic potential is \(V\), and the field is \(\mathbf E=-\nabla V\). The open-circuit Dember voltage between points 1 and 2 inside the semiconductor is then

\[
V_1-V_2=\frac{kT}{q}\,
\frac{\mu_n-\mu_p}{\mu_n+\mu_p}\,
\ln\frac{\sigma_1}{\sigma_2}.
\tag{1}
\]

The assumptions are uniform doping, uniform temperature, constant mobilities, non-degenerate carriers, steady state and no magnetic field. The charge held in traps does not change with position, and the material is quasi-neutral. Quasi-neutrality means that the net charge density is small enough to be dropped when the density gradients are related to each other. It does not mean that the field is zero: a small net charge is what produces the field.

### The two currents

Electric current is counted positive along \(+x\). Holes drift along the field and diffuse towards lower density. Electrons drift against the field, but their negative charge makes their drift current point along it. Their diffusion current points towards higher electron density, again because of the negative charge. In one dimension,

\[
J_n=q\mu_n nE+qD_n\frac{dn}{dx},\qquad
J_p=q\mu_p pE-qD_p\frac{dp}{dx}.
\tag{2}
\]

The diffusion coefficients follow from the mobilities. In equilibrium at uniform temperature, in a material whose band edges shift only with \(V\), non-degenerate electrons obey \(n\propto e^{V/V_T}\). Therefore

\[
\frac{dn}{dx}=\frac{n}{V_T}\frac{dV}{dx}=-\frac{nE}{V_T}.
\]

The electron current vanishes in equilibrium, so

\[
0=q\mu_n nE-qD_n\frac{nE}{V_T}
\quad\Longrightarrow\quad D_n=\mu_nV_T.
\]

For holes, \(p\propto e^{-V/V_T}\) gives \(dp/dx=pE/V_T\). Setting \(J_p=0\) gives \(D_p=\mu_pV_T\) in the same way. These Einstein relations are used under illumination on the assumption that each carrier gas stays locally thermalized at temperature \(T\).

### Why the total current vanishes everywhere

Let \(G\) be the rate at which light creates electron–hole pairs per unit volume, and \(R\) the rate at which pairs recombine. In steady state the two continuity equations are

\[
\frac1q\frac{dJ_n}{dx}+G-R=0,\qquad
-\frac1q\frac{dJ_p}{dx}+G-R=0.
\]

The signs differ because an electron particle flux is \(-J_n/q\), whereas a hole particle flux is \(J_p/q\). Subtracting the second equation from the first removes generation and recombination:

\[
\frac{d}{dx}(J_n+J_p)=0.
\]

The total current is therefore the same at every \(x\). At open circuit no current leaves an end, so this constant is zero. The separate electron and hole currents need not vanish.

Inserting equations (2) and the Einstein relations into \(J_n+J_p=0\), and dividing by \(q\), gives

\[
(\mu_n n+\mu_p p)E
+V_T\left(\mu_n\frac{dn}{dx}-\mu_p\frac{dp}{dx}\right)=0,
\]

and hence

\[
E=-V_T\,
\frac{\mu_n\,dn/dx-\mu_p\,dp/dx}{\mu_n n+\mu_p p}.
\tag{3}
\]

Neutrality has not been used up to this point.

### Quasi-neutrality and integration

Let \(n_0\) and \(p_0\) be the uniform densities in the dark. Light adds electrons and holes in pairs, and quasi-neutrality keeps the added densities equal at each place:

\[
n=n_0+\Delta,\qquad p=p_0+\Delta.
\]

Because the dark densities are uniform, \(dn/dx=dp/dx=d\Delta/dx\). The conductivity gradient is

\[
\frac{d\sigma}{dx}
=q\left(\mu_n\frac{dn}{dx}+\mu_p\frac{dp}{dx}\right)
=q(\mu_n+\mu_p)\frac{d\Delta}{dx}.
\]

Solving this for \(d\Delta/dx\) and inserting it into equation (3) gives

\[
\begin{aligned}
E&=-V_T\frac{(\mu_n-\mu_p)\,d\Delta/dx}{\sigma/q}\\
&=-V_T\frac{\mu_n-\mu_p}{\mu_n+\mu_p}\,
\frac1\sigma\frac{d\sigma}{dx}
=-V_Tb\,\frac{d\ln\sigma}{dx}.
\end{aligned}
\tag{4}
\]

Since \(dV/dx=-E\), the potential difference is

\[
V_1-V_2=\int_1^2E\,dx
=-V_Tb\,[\ln\sigma_2-\ln\sigma_1]
=V_Tb\ln\frac{\sigma_1}{\sigma_2}.
\]

This is equation (1). The details of generation and recombination enter through the densities at the two points. Once those densities are known, the path between them does not matter.

If \(\mu_n>\mu_p\), the point of higher conductivity is at the higher potential. Electrons would diffuse out of the bright region faster than holes. The slight positive charge left behind makes a field that points from bright to dark, which retards the electrons and helps the holes until their particle fluxes agree.

### The common flux and the density calculation

The agreement of the fluxes can be shown explicitly, and it supplies the equation for \(\Delta\). The electron particle flux is

\[
\Gamma_n=-\frac{J_n}{q}
=-\mu_n nE-\mu_nV_T\frac{d\Delta}{dx}.
\]

With \(E=-V_T(\mu_n-\mu_p)(d\Delta/dx)/(\mu_n n+\mu_p p)\), this becomes

\[
\begin{aligned}
\Gamma_n
&=\mu_nV_T\frac{d\Delta}{dx}
\left[\frac{n(\mu_n-\mu_p)}{\mu_n n+\mu_p p}-1\right]\\
&=\mu_nV_T\frac{d\Delta}{dx}\,
\frac{\mu_n n-\mu_p n-\mu_n n-\mu_p p}{\mu_n n+\mu_p p}\\
&=-D_a\frac{d\Delta}{dx},
\qquad
D_a=V_T\frac{\mu_n\mu_p(n+p)}{\mu_n n+\mu_p p}.
\end{aligned}
\tag{5}
\]

The hole particle flux is \(\Gamma_p=J_p/q\). Because \(J_p=-J_n\), it equals \(\Gamma_n\). A quasi-neutral calculation therefore needs one density equation,

\[
\frac{d}{dx}\left(D_a\frac{d\Delta}{dx}\right)+G-R=0,
\]

followed by equation (1). When the two conductivities are nearly equal, evaluating the logarithm as \(\ln[1+(\sigma_1-\sigma_2)/\sigma_2]\) with a function designed for small arguments avoids loss of digits, provided the difference is formed from the excess densities.

### Limits of the formula

Equal mobilities give \(b=0\): electrons and holes then diffuse equally fast and need no field to keep them together. Since both mobilities are positive, \(|b|<1\).

For weak light, let \(\sigma_0\) be the dark conductivity and define \(u_i=q(\mu_n+\mu_p)\Delta_i/\sigma_0\) at point \(i\). Then \(\sigma_i=\sigma_0(1+u_i)\), and

\[
\ln\frac{1+u_1}{1+u_2}
=(u_1-u_2)\left[1-\frac{u_1+u_2}{2}\right]+O(u^3).
\]

The leading term, multiplied by \(V_Tb\), gives

\[
V_1-V_2\simeq
V_T\frac{(\mu_n-\mu_p)(\Delta_1-\Delta_2)}
{\mu_n n_0+\mu_p p_0}.
\tag{6}
\]

The factor \(\mu_n+\mu_p\) has cancelled. The voltage is linear in the excess density, with a relative error of about \((u_1+u_2)/2\).

For strong light at both points, so that \(u_1,u_2\gg1\), the conductivity ratio tends to \(\Delta_1/\Delta_2\). The voltage then depends on the ratio of the excess densities and no longer on the doping. If both are raised by a common factor, this limiting voltage stays the same.

### Two and three dimensions

With vectors in place of one-dimensional derivatives, the total current density is

\[
\mathbf J=\sigma\mathbf E
+qV_T(\mu_n\nabla n-\mu_p\nabla p).
\]

Charge conservation requires \(\nabla\cdot\mathbf J=0\), which by itself does not require \(\mathbf J=0\). Under the stated assumptions, however, the choice

\[
\mathbf E=-V_Tb\nabla\ln\sigma
\]

makes \(\mathbf J\) vanish everywhere. This field is a gradient, so it is a permissible electrostatic field, with \(V=V_Tb\ln\sigma+\text{constant}\). It also satisfies the condition that no current crosses an insulated boundary.

No other potential does so for the same densities. Suppose that two potentials both satisfy current conservation and the boundary condition, and let \(w\) be their difference. The diffusion terms cancel on subtraction, leaving \(\nabla\cdot(\sigma\nabla w)=0\) with no normal component of \(\sigma\nabla w\) at the boundary. Multiplying by \(w\) and integrating by parts gives

\[
0=\int w\,\nabla\cdot(\sigma\nabla w)\,d^3r
=-\int\sigma|\nabla w|^2\,d^3r.
\]

The boundary term is zero. Since \(\sigma>0\), \(w\) must be constant. Equation (1) is thus independent of path in a connected, insulated sample. A large metal electrode that covers unequally lit areas is not an insulated boundary, since current could enter it at one place and leave at another.

A two-dimensional test used a square sheet of unit side with \(61\times61\) points and the mobilities 1400 and 450 cm²/Vs. The excess density was a Gaussian spot of peak \(5N\) and standard deviation 0.2, where \(N\) is the uniform net doping, centred at \((0.4,0.55)\). The potential was found from conservation of total current alone. Its largest difference from equation (1) was 0.007 mV at 300 K. The largest residual current was \(6\times10^{-5}\) of the largest diffusion term. Both would be zero in the continuum.

### Why uniform doping is required

Let the net donor density \(N\) vary in space, with local neutrality \(n=p+N\). The field that would cancel the current at every point is

\[
\mathbf E_0=-V_T\frac{\mathbf A}{\Sigma},\qquad
\mathbf A=\mu_n\nabla N+(\mu_n-\mu_p)\nabla p,
\]

where \(\Sigma=\sigma/q=\mu_nN+(\mu_n+\mu_p)p\). The vector \(\mathbf A\) is a gradient, so its curl is zero. Hence

\[
\nabla\times\mathbf E_0
=-V_T\nabla\!\left(\frac1\Sigma\right)\times\mathbf A
=\frac{V_T}{\Sigma^2}\nabla\Sigma\times\mathbf A.
\]

In the cross product, parallel terms vanish and \(\nabla N\times\nabla p=-\nabla p\times\nabla N\). Thus

\[
\begin{aligned}
\nabla\Sigma\times\mathbf A
&=\mu_n\big[(\mu_n+\mu_p)-(\mu_n-\mu_p)\big]
\nabla p\times\nabla N\\
&=2\mu_n\mu_p\,\nabla p\times\nabla N,
\end{aligned}
\]

and

\[
\nabla\times\mathbf E_0
=\frac{2V_T\mu_n\mu_p}{\Sigma^2}\,
\nabla p\times\nabla N.
\tag{7}
\]

A steady electrostatic field has no curl. If the gradients of hole density and doping are not parallel, the current cannot vanish everywhere, and it circulates inside the sample. With the same light spot and a doping that rose linearly by a factor of 10 across the sheet, the largest current was 6% of the largest diffusion term.

Parallel gradients do not rescue equation (1). In the dark, with \(n\simeq N\) and negligible \(p\), a doping ratio of 10 produces the built-in potential difference \(V_T\ln10\). The numerical solution gave 59.5 mV, whereas equation (1) would give 30.6 mV. The Dember formula must therefore not be applied across a doping step or a junction.

## Part 2. Space charge, contacts and a silicon example

This half uses \(V_T=kT/q\), the mobility factor \(b=(\mu_n-\mu_p)/(\mu_n+\mu_p)\), and \(\Sigma=\sigma/q=\mu_n n+\mu_p p\), where \(\sigma\) is the conductivity. The electron and hole densities are \(n\) and \(p\), \(N\) is the uniform net donor density, and \(\Delta\) is the density of added pairs. The first half showed that, without net current and with quasi-neutrality,

\[
V_1-V_2=V_Tb\ln\frac{\sigma_1}{\sigma_2}.
\]

It also showed that zero total current in one dimension gives, before neutrality is assumed,

\[
\frac{dV}{dx}=V_T
\frac{\mu_n\,dn/dx-\mu_p\,dp/dx}{\Sigma}.
\tag{8}
\]

### The error made by neglecting space charge

Define the departure from neutrality by

\[
s=n-p-N.
\]

The net charge density is \(-qs\). Differentiating \(n=p+N+s\) with \(N\) uniform gives \(n'=p'+s'\), where a prime means \(d/dx\). Then

\[
\Sigma'=(\mu_n+\mu_p)p'+\mu_n s',
\qquad
p'=\frac{\Sigma'-\mu_n s'}{\mu_n+\mu_p}.
\]

The numerator in equation (8) becomes

\[
\begin{aligned}
\mu_n n'-\mu_p p'
&=(\mu_n-\mu_p)p'+\mu_n s'\\
&=b\Sigma'+\mu_n(1-b)s'\\
&=b\Sigma'+Cs',
\qquad
C=\frac{2\mu_n\mu_p}{\mu_n+\mu_p},
\end{aligned}
\]

because \(1-b=2\mu_p/(\mu_n+\mu_p)\). Dividing by \(\Sigma\) and integrating from point 1 to point 2 gives

\[
V_1-V_2
=V_Tb\ln\frac{\sigma_1}{\sigma_2}
-V_TC\int_1^2\frac{s'}{\Sigma}\,dx.
\tag{9}
\]

Within the drift–diffusion model with constant mobilities, this relation is exact. The second term is the error of the Dember formula when the true conductivities at the two points are inserted.

Poisson's equation determines \(s\). For permittivity \(\varepsilon\), \(V''=-(-qs)/\varepsilon=qs/\varepsilon\), so \(s=\varepsilon V''/q\). To leading order, the neutral result \(V'=V_Tb(\ln\sigma)'\) may be inserted:

\[
s\simeq\frac{\varepsilon V_T}{q}\,b\,(\ln\sigma)''
=N\lambda_D^2\,b\,(\ln\sigma)'',
\qquad
\lambda_D^2=\frac{\varepsilon V_T}{qN}.
\tag{10}
\]

The last form applies to n-type material with \(N>0\), and \(\lambda_D\) is its Debye length. If \(\ln\sigma\) varies appreciably over a length \(\ell\), the correction scales as \((\lambda_D/\ell)^2\).

Trapped charge acts through the same algebra. If light changes the positive trapped charge density by \(qt(x)\), neutrality reads \(n-p=N+t\). The function \(t\) then takes the place of \(s\) in equation (9). A uniform \(t\) gives no correction, but a varying one does.

Under the stated assumptions, the internal open-circuit voltage follows from the conductivities at the two points, and equations (9) and (10) give the error made by neglecting space charge. It remains to test the formula on a silicon wafer, to find what a pair of contacts reads, and to estimate other neglected effects.
